# Time to Fill the Last of N Independent Adsorption Sites: test program

```python
"""
Result under test: N independent empty sites, each filled irreversibly at rate k,
are all full after a mean time H_N / k, where H_N = 1 + 1/2 + ... + 1/N.
For N = 10000 this is about 9.79 / k, although the mean coverage
theta(t) = 1 - exp(-k t) stays below one at every finite time.

Symbols: u = k t (time in units of 1/k); d = desorption rate per filled site;
x = N d / k; gamma = Euler's constant.
The example uses rough values in the regime of In2O3 deposition from
trimethylindium vapour. Sizes of neglected effects are computed as well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import digamma, expi

rng = np.random.default_rng(20)
N = 10000
gamma = np.euler_gamma


def harmonic(n):
    return float(np.sum(1.0 / np.arange(1, n + 1)))


def piecewise_integral(function, edges):
    return sum(quad(function, a, b, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def not_full(u, groups):
    """Probability that some site is empty; groups = [(count, relative rate)]."""
    log_full = sum(n * np.log1p(-np.exp(-rate * u)) for n, rate in groups)
    return -np.expm1(log_full)


def filling_time_with_desorption(n, ratio):
    """Mean k*T from empty to full, by recursion; ratio = d/k."""
    step, total = 0.0, 0.0
    for vacant in range(n, 0, -1):
        step = (1.0 + (n - vacant) * ratio * step) / vacant
        total += step
    return total


def configuration_generator(n, ratio):
    """Rate matrix over all 2^n occupation patterns, in units of k."""
    size = 2 ** n
    rates = np.zeros((size, size))
    for pattern in range(size):
        for site in range(n):
            filled = (pattern >> site) & 1
            rates[pattern, pattern ^ (1 << site)] = ratio if filled else 1.0
        rates[pattern, pattern] = -rates[pattern].sum()
    return rates


def blocked_filling(rows, cols):
    """Irreversible filling where a molecule closes its nearest neighbours."""
    count = rows * cols
    times = rng.exponential(size=count)
    occupied = [False] * count
    last = 0
    for site in np.argsort(times).tolist():
        r, c = divmod(site, cols)
        if not (occupied[r * cols + (c + 1) % cols]
                or occupied[r * cols + (c - 1) % cols]
                or occupied[((r + 1) % rows) * cols + c]
                or occupied[((r - 1) % rows) * cols + c]):
            occupied[site] = True
            last = site
    return sum(occupied) / count, times[last]


# Mean and variance: sums over stages against integrals of the distribution
mean_u = harmonic(N)
var_u = float(np.sum(1.0 / np.arange(1, N + 1, dtype=float) ** 2))
std_u = np.sqrt(var_u)
edges = [0, 3, 6, 8, 10, 12, 15, 20, 30, 50]
mean_integral = piecewise_integral(lambda u: not_full(u, [(N, 1.0)]), edges)
second_moment = piecewise_integral(
    lambda u: 2 * u * not_full(u, [(N, 1.0)]), edges)
assert abs(mean_integral - mean_u) < 1e-7
assert abs(second_moment - mean_integral ** 2 - var_u) < 1e-5
estimate_u = np.log(N) + gamma + 1 / (2 * N)
assert abs(estimate_u - mean_u) < 1e-8
assert abs(std_u - np.pi / np.sqrt(6)) < 1e-4

# Every configuration of six sites, with and without desorption
for ratio in (0.0, 0.3):
    generator = configuration_generator(6, ratio)
    passage = np.linalg.solve(-generator[:-1, :-1], np.ones(63))[0]
    assert abs(passage - filling_time_with_desorption(6, ratio)) < 1e-9
    if ratio == 0.0:
        assert abs(passage - harmonic(6)) < 1e-10
        full_probability = expm(generator * 1.7)[0, -1]
        assert abs(full_probability - (1 - np.exp(-1.7)) ** 6) < 1e-10

# Coverage equation integrated numerically up to the mean filling time
path = solve_ivp(lambda u, theta: 1 - theta, (0, mean_u), [0.0],
                 method="DOP853", rtol=1e-11, atol=1e-13)
vacancies_at_mean = N * (1 - path.y[0, -1])
assert abs(vacancies_at_mean - N * np.exp(-mean_u)) < 1e-5
assert abs(vacancies_at_mean - np.exp(-gamma)) < 1e-3
assert path.y[0, -1] < 1

# Direct sampling of all individual filling times
confidence = 0.99
u_confident = -np.log(-np.expm1(np.log(confidence) / N))
u_median = -np.log(-np.expm1(np.log(0.5) / N))
assert abs(u_confident - (np.log(N) - np.log(-np.log(confidence)))) < 1e-3
runs, batch = 4000, 200
last_time, last_gap, time_99, slow_time, coverage_3 = [], [], [], [], []
for _ in range(runs // batch):
    draws = rng.exponential(size=(batch, N))
    coverage_3.append(np.mean(draws < 3.0))
    slow_time.extend(np.maximum(10 * draws[:, :100].max(axis=1),
                                draws[:, 100:].max(axis=1)))
    draws.partition([N - 101, N - 2, N - 1], axis=1)
    last_time.extend(draws[:, N - 1])
    last_gap.extend(draws[:, N - 1] - draws[:, N - 2])
    time_99.extend(draws[:, N - 101])
last_time, slow_time = np.array(last_time), np.array(slow_time)
sample_error = last_time.std(ddof=1) / np.sqrt(runs)
u_99 = mean_u - harmonic(100)
assert abs(last_time.mean() - mean_u) < 5 * sample_error
assert abs(np.mean(last_gap) - 1) < 5 / np.sqrt(runs)
assert abs(np.mean(time_99) - u_99) < 5 * np.std(time_99) / np.sqrt(runs)
assert abs(np.mean(coverage_3) - (1 - np.exp(-3))) < 3e-4
prob_at_mean = 1 - not_full(mean_u, [(N, 1.0)])
prob_at_log = 1 - not_full(np.log(N), [(N, 1.0)])
assert abs(prob_at_log - np.exp(-1)) < 1e-4
for u_test, p_test in ((mean_u, prob_at_mean), (np.log(N), prob_at_log),
                       (u_median, 0.5), (u_confident, confidence)):
    error = np.sqrt(p_test * (1 - p_test) / runs)
    assert abs(np.mean(last_time <= u_test) - p_test) < 5 * error

# One per cent of sites ten times slower
slow_u = piecewise_integral(
    lambda u: not_full(u, [(N - 100, 1.0), (100, 0.1)]),
    [0, 5, 10, 20, 40, 60, 100, 200, 400])
assert abs(slow_time.mean() - slow_u) < 5 * slow_time.std() / np.sqrt(runs)
assert abs(slow_u - 10 * harmonic(100)) < 0.05

# Desorption: recursion against the large-N formula
desorption_u = {}
for x_test, tolerance in ((0.1, 3e-3), (1.0, 3e-3), (10.0, 50.0)):
    # finite-N corrections to k*T are of order (ln N)/N at fixed x and grow with x
    desorption_u[x_test] = filling_time_with_desorption(N, x_test / N)
    formula = mean_u + expi(x_test) - np.log(x_test) - gamma
    assert abs(desorption_u[x_test] - formula) < tolerance

# Blocking: the chain has the known jamming coverage (1 - exp(-2))/2
chain = np.mean([blocked_filling(1, N)[0] for _ in range(30)])
assert abs(chain - (1 - np.exp(-2)) / 2) < 2e-3
jammed = np.array([blocked_filling(100, 100) for _ in range(100)])
jam_coverage, jam_u = jammed.mean(axis=0)
jam_error = jammed[:, 1].std(ddof=1) / np.sqrt(len(jammed))
assert jam_coverage < 0.5

# Example in engineering units
pressure_torr, temperature = 0.01, 473.0
site_area_nm2, reaction_probability = 0.5, 1e-3
mass_u = 114.818 + 3 * (12.011 + 3 * 1.008)
pressure = pressure_torr * const.torr
thermal = const.k * temperature
mass = mass_u * const.atomic_mass
flux = pressure / np.sqrt(2 * np.pi * mass * thermal)
speed_unit = np.sqrt(thermal / mass)
mean_inward = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * speed_unit
assert abs(pressure / thermal * mean_inward / flux - 1) < 1e-8
hits = flux * site_area_nm2 * 1e-18
k = hits * reaction_probability
patch_width_nm = np.sqrt(N * site_area_nm2)

wafer_sites = np.pi * 0.15 ** 2 / (site_area_nm2 * 1e-18)
assert abs(digamma(N + 1) + gamma - mean_u) < 1e-10
wafer_u = digamma(wafer_sites + 1) + gamma

thermal_ev = thermal / const.e
barrier_ev, attempt = 1.8, 1e13
d = attempt * np.exp(-barrier_ev / thermal_ev)
x_example = N * d / k
example_shift = filling_time_with_desorption(N, d / k) - mean_u
assert abs(example_shift / x_example - 1) < 0.01
critical_barrier = thermal_ev * np.log(attempt * N / k)
diameter_nm = 0.7
free_path = thermal / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9) ** 2 * pressure)
gap_cm = 1.0
gas_per_site = pressure / thermal * gap_cm * 1e-2 * site_area_nm2 * 1e-18

print(f"number of sites N: {N}")
print(f"mean filling time H_N: {mean_u:.4f} /k")
print(f"same from quadrature: {mean_integral:.4f} /k")
print(f"ln N: {np.log(N):.4f}; Euler gamma: {gamma:.4f}")
print(f"standard deviation: {std_u:.4f} /k")
print(f"sampled mean ({runs} runs): {last_time.mean():.3f}"
      f" +- {sample_error:.3f} /k")
print(f"median filling time: {u_median:.3f} /k")
print(f"time for 99% chance of full: {u_confident:.3f} /k")
print(f"mean time to 99% coverage: {u_99:.3f} /k")
print(f"mean time for last 100 sites: {harmonic(100):.3f} /k")
print(f"share of last site in mean time: {100 / mean_u:.1f} %")
print(f"mean vacancies at mean time: {vacancies_at_mean:.4f}")
print(f"mean coverage at mean time: {path.y[0, -1]:.7f}")
print(f"chance of full at mean time: {prob_at_mean:.4f}")
print(f"chance of full at ln N / k: {prob_at_log:.4f}")
print(f"pressure: {pressure_torr} Torr; temperature: {temperature:.0f} K")
print(f"precursor mass: {mass_u:.2f} u")
print(f"site area: {site_area_nm2} nm2; patch width: {patch_width_nm:.1f} nm")
print(f"reaction probability per hit: {reaction_probability}")
print(f"flux: {flux * 1e-18:.4g} /(nm2 s)")
print(f"hits per site: {hits:.4g} /s")
print(f"adsorption rate k: {k:.3f} /s")
print(f"mean filling time: {mean_u / k:.3f} s")
print(f"standard deviation: {std_u / k:.3f} s")
print(f"mean time to 99% coverage: {u_99 / k:.3f} s")
print(f"time for 99% chance of full: {u_confident / k:.3f} s")
print(f"mean exposure to fill: {pressure_torr * mean_u / k:.4f} Torr s")
print(f"sites on 300 mm wafer: {wafer_sites:.3g}")
print(f"wafer mean filling time without desorption: {wafer_u:.2f} /k = {wafer_u / k:.2f} s")
print(f"thermal energy: {thermal_ev:.5f} eV")
print(f"desorption barrier: {barrier_ev} eV; attempt rate: {attempt:.0e} /s")
print(f"desorption rate d: {d:.3g} /s; x = N d/k: {x_example:.3g}")
print(f"added time from desorption, N-site patch: {example_shift / k:.3g} s")
print(f"barrier at which x = 1: {critical_barrier:.3f} eV")
for x_test, value in desorption_u.items():
    print(f"mean filling time at x = {x_test:g}: {value:.2f} /k")
print(f"1% of sites 10x slower: {slow_u:.2f} /k = {slow_u / k:.2f} s")
print(f"extra barrier for 10x slower: {thermal_ev * np.log(10):.4f} eV")
print(f"blocking, jamming coverage: {jam_coverage:.4f}")
print(f"blocking, jamming time: {jam_u:.2f} +- {jam_error:.2f} /k")
print(f"molecular diameter: {diameter_nm} nm")
print(f"mean free path in pure precursor vapour: {free_path * 1e3:.2f} mm")
print(f"gas molecules per site, {gap_cm:.0f} cm gap: {gas_per_site:.3f}")
print("no test failed")
```

Running it gives:

```
number of sites N: 10000
mean filling time H_N: 9.7876 /k
same from quadrature: 9.7876 /k
ln N: 9.2103; Euler gamma: 0.5772
standard deviation: 1.2825 /k
sampled mean (4000 runs): 9.810 +- 0.020 /k
median filling time: 9.577 /k
time for 99% chance of full: 13.810 /k
mean time to 99% coverage: 4.600 /k
mean time for last 100 sites: 5.187 /k
share of last site in mean time: 10.2 %
mean vacancies at mean time: 0.5614
mean coverage at mean time: 0.9999439
chance of full at mean time: 0.5704
chance of full at ln N / k: 0.3679
pressure: 0.01 Torr; temperature: 473 K
precursor mass: 159.92 u
site area: 0.5 nm2; patch width: 70.7 nm
reaction probability per hit: 0.001
flux: 1.277e+04 /(nm2 s)
hits per site: 6386 /s
adsorption rate k: 6.386 /s
mean filling time: 1.533 s
standard deviation: 0.201 s
mean time to 99% coverage: 0.720 s
time for 99% chance of full: 2.163 s
mean exposure to fill: 0.0153 Torr s
sites on 300 mm wafer: 1.41e+17
wafer mean filling time without desorption: 40.07 /k = 6.27 s
thermal energy: 0.04076 eV
desorption barrier: 1.8 eV; attempt rate: 1e+13 /s
desorption rate d: 6.62e-07 /s; x = N d/k: 0.00104
added time from desorption, N-site patch: 0.000162 s
barrier at which x = 1: 1.520 eV
mean filling time at x = 0.1: 9.89 /k
mean filling time at x = 1: 11.10 /k
mean filling time at x = 10: 2486.76 /k
1% of sites 10x slower: 51.87 /k = 8.12 s
extra barrier for 10x slower: 0.0939 eV
blocking, jamming coverage: 0.3639
blocking, jamming time: 7.95 +- 0.13 /k
molecular diameter: 0.7 nm
mean free path in pure precursor vapour: 2.25 mm
gas molecules per site, 1 cm gap: 1.021
no test failed
```
